# Square-Root Threshold Singularity of Specular Reflectance from a Grating

## 1. The specular amplitude near a diffraction threshold

A gradient-based regression that fits a grating model to a measured spectrum needs derivatives of the computed reflectance. At the wavelength where a diffraction order starts to propagate, a finite-difference derivative generally does not settle as its step is reduced. For the HfO2 grating treated in the second half, central differences taken across the threshold with half-steps of 1, 0.1, 0.01 and 0.001 nm give about 0.017, 0.053, 0.17 and 0.5 per nm. Each tenfold reduction of the step multiplies the result by about three. There is no derivative to converge to. A Taylor expansion in wavelength or an error estimate based on local slope fails there for the same reason. A linear interpolation table still converges in value, but its error next to the threshold falls only as the square root of the grid spacing.

The cause is a square root. With $x$ the relative detuning of photon energy from threshold, the specular reflectance $R$ generically changes as $\sqrt{|x|}$, with different coefficients on the two sides. The derivation below gives both coefficients in terms of three amplitudes computed at threshold (two for a symmetric grating), and it shows which special cases lack the singularity.

### Geometry and conventions

The grating has period $d$ along $X$ and is uniform along $Y$. Let $K=2\pi/d$. Air fills the space $z>0$ and is taken as lossless with index 1; the grating and its substrate lie at $z<0$. A monochromatic plane wave arrives from above at the fixed angle $\theta$, and $s=\sin\theta$ with $0<s<1$. The electric field points along $Y$ (TE polarization), and its time factor is $e^{-i\omega t}$. The other polarization is not treated. The materials are nonmagnetic, with a scalar permittivity $\varepsilon(X,z)$. The field then obeys

$$\partial_X^2E+\partial_z^2E+k^2\varepsilon E=0,\qquad k=\omega/c .$$

Periodicity allows the field to be written as a sum of orders,

$$E(X,z)=\sum_n E_n(z)e^{ik_nX},\qquad k_n=ks+nK .$$

In air, each order has the normal wavenumber

$$q_n=\sqrt{k^2-k_n^2},$$

chosen positive when the square is positive and equal to $+i|q_n|$ when it is negative. With the chosen time factor, $e^{iq_nz}$ travels upward in the first case and decays upward in the second. These are the two behaviours allowed for a scattered wave. Reversing the time convention would require the opposite branch and would conjugate all amplitudes below.

### The detuning and the opening wavenumber

The order studied is $m=-1$, and its normal wavenumber is written $q$ without an index. Since $k_{-1}=ks-K$, the difference of two squares factorizes:

$$q^2=k^2-(ks-K)^2=\big[(1+s)k-K\big]\big[(1-s)k+K\big].$$

The second bracket is positive. The first vanishes at

$$k_t=\frac{K}{1+s},\qquad \lambda_t=d(1+s).$$

Define

$$x=\frac{k-k_t}{k_t}=\frac{E_{\rm ph}-E_t}{E_t}=\frac{\lambda_t}{\lambda}-1,$$

where $E_{\rm ph}$ is the photon energy and $E_t$ its threshold value. Positive $x$ means higher energy, shorter wavelength and a propagating order. Inserting $K=(1+s)k_t$ and $k=k_t(1+x)$ gives

$$q^2=(1+s)k_t^2\,x\,[2+(1-s)x].$$

The specular order has $q_0=k\cos\theta$, hence $q_0^2=(1-s^2)k_t^2(1+x)^2$. Dividing, and using $1-s^2=(1-s)(1+s)$, gives to lowest order

$$\frac{q^2}{q_0^2}=\frac{2x}{1-s}+O(x^2).$$

It is convenient to set

$$g=\sqrt{\frac{2}{1-s}} .$$

Then

$$\frac{q}{q_0}\simeq g\sqrt{x}\quad(x>0),\qquad \frac{q}{q_0}\simeq ig\sqrt{|x|}\quad(x<0).$$

The factor $i$ will make the two sides of the spectrum different. The square root comes from geometry: a detuning changes the square of the normal wavenumber linearly. It remains to show that the specular amplitude contains a term linear in $q$.

### Matching at the top plane

Take $z=0$ at the top of the grating. In air,

$$E_n(z)=\delta_{n0}e^{-iq_0z}+r_ne^{iq_nz},$$

where the incident amplitude is 1 and $r_n$ is the amplitude of reflected order $n$. At $z=0$,

$$E_n=\delta_{n0}+r_n,\qquad E_n'=-iq_0\delta_{n0}+iq_nr_n .$$

The prime means $\partial_z$. Substituting $r_n=E_n-\delta_{n0}$ into the derivative gives

$$E_n'=iq_nE_n-2iq_0\delta_{n0}.$$

Everything below the plane can be summarized by a matrix $N$. Prescribe the values $E_n$ on the plane, solve the wave equation below with only downgoing or decaying waves in the substrate, and read off the derivatives. Linearity gives $E'=NE$. Both $E$ and $\partial_zE$ are continuous for TE polarization, so the two expressions for $E'$ are equal:

$$(iQ-N)E=2iq_0e_0 .$$

Here $Q$ is the diagonal matrix of the $q_n$, and $e_0$ has a single nonzero entry, 1, in position 0. In a calculation the set of orders is finite, and the algebra below holds for each such finite system.

The matrix $N$ fails to exist if the lower region has a nonzero solution that vanishes on the plane. An absorbing substrate prevents this: no power would cross the plane to supply the absorption. For a lossless reflector it can occur at isolated frequencies, and the matching plane can then be moved upward in the air.

The dependence of $N$ on $k$ comes from $k^2\varepsilon$, from $k_n$, and from the normal wavenumbers in the substrate. These are smooth near $k_t$ if the permittivities are smooth there and no order changes from evanescent to propagating in a lossless substrate at the same energy. The other air wavenumbers $q_n$ are also smooth, provided no second order opens in air at $k_t$. This condition excludes normal incidence, where orders $-1$ and $+1$ open together. Under these conditions the only entry of $iQ-N$ with a branch point at $k_t$ is the diagonal entry containing $iq$.

### Solving for the effect of one entry

First hold all smooth quantities at their threshold values and let only $q$ vary. Let $A$ be the matching matrix with $q=0$, and suppose that it has an inverse $G=A^{-1}$. A singular $A$ would mean that a field exists at threshold without an incident wave, that is, an undamped mode. This case is excluded.

With $q$ restored, the equation is

$$AE+iqE_me_m=2iq_0e_0 .$$

Multiplication by $G$ gives

$$E=2iq_0Ge_0-iqE_mGe_m .$$

Component $m$ of this equation contains $E_m$ on both sides:

$$E_m=2iq_0G_{m0}-iqG_{mm}E_m
\quad\Longrightarrow\quad
E_m=\frac{2iq_0G_{m0}}{1+iqG_{mm}} .$$

Component 0 is $E_0=2iq_0G_{00}-iqG_{0m}E_m$. Inserting $E_m$ and using $(-i)(2i)=2$,

$$r_0=E_0-1=(2iq_0G_{00}-1)+\frac{2q_0q\,G_{0m}G_{m0}}{1+iqG_{mm}} .$$

The first bracket is the specular amplitude at threshold, called $r_*$. The amplitude of the grazing order at threshold is

$$\rho=2iq_0G_{m0}.$$

The product $G_{0m}G_{m0}$ has a plain reading. The incident wave excites the grazing order, and the grating scatters that order back into the specular direction. The denominator sums repeated returns to the grazing order.

### The return amplitude and the mirrored grating

The factor $G_{0m}$ can be obtained from a second ordinary reflection calculation. Consider the mirrored grating $\tilde\varepsilon(X,z)=\varepsilon(-X,z)$ at the same incidence, and mark its quantities with a tilde. If $\tilde E(X,z)$ is a field in the mirrored grating, then $V(X,z)=\tilde E(-X,z)$ satisfies the wave equation of the original grating, and

$$V=\sum_n\tilde E_n(z)e^{-ik_nX}.$$

For any original field $E$, form

$$W(z)=\int_0^d\big(V\partial_zE-E\partial_zV\big)dX .$$

Differentiate and use the wave equation for both functions. The terms with $k^2\varepsilon$ cancel, leaving

$$W'(z)=\int_0^d\big(E\,\partial_X^2V-V\,\partial_X^2E\big)dX
=\Big[E\,\partial_XV-V\,\partial_XE\Big]_0^d=0 .$$

The boundary term vanishes because $E$ and $V$ acquire opposite phases over one period, so their products are periodic. In the uniform substrate, both fields have $E_n'=-ip_nE_n$ with the same normal wavenumber $p_n$, and orthogonality of the exponentials gives $W=0$. It is therefore also zero on the top plane:

$$\sum_n\big(\tilde E_nE_n'-E_n\tilde E_n'\big)=0 .$$

With $E'=NE$ and $\tilde E'=\tilde N\tilde E$, this reads $\tilde E^TNE=E^T\tilde N\tilde E=\tilde E^T\tilde N^TE$. The field values on the plane are arbitrary, so

$$\tilde N=N^T .$$

The matrix $Q$ is diagonal and is the same in both problems. Hence $\tilde G=G^T$, and the order $-1$ amplitude of the mirrored grating at threshold is

$$\tilde\rho=2iq_0\tilde G_{m0}=2iq_0G_{0m}.$$

Multiplying the two amplitudes gives $\rho\tilde\rho=-4q_0^2G_{0m}G_{m0}$. Therefore, with smooth quantities still frozen,

$$r_0=r_*-\frac{q}{2q_0}\,\frac{\rho\tilde\rho}{1+iqG_{mm}} .$$

If the grating has a mirror plane and the origin of $X$ lies on it, then $\tilde\rho=\rho$. The origin needs no special care when both amplitudes are calculated: displacing the grating by $a$ multiplies order $n$ by $e^{-inKa}$ and its mirrored counterpart by $e^{+inKa}$, so their product is unchanged.

### Restoring the smooth variation

The smooth entries change by $O(x)$. Since $q^2$ is proportional to $x$ at lowest order, this is the same order as $q^2$. More precisely, the relation between $q^2$ and $x$ can be inverted near threshold. For permittivities analytic in energy, all matrix entries are then power series in $q$, and so is the solution, because the matrix is invertible at $q=0$. The linear term comes solely from the entry $iq$. Thus

$$r_0=r_*-\frac{g}{2}\,\rho\tilde\rho\,\sigma+O(|x|),\qquad
\sigma=\begin{cases}\sqrt{x},&x>0\\ i\sqrt{|x|},&x<0.\end{cases}$$

The amplitude changes equally fast on the two sides but in directions a quarter turn apart in the complex plane. Above threshold the grazing order carries power away from the grating. Below it, the order decays upward and carries no power away. The quarter turn is the factor $i$ between the real and the imaginary normal wavenumber.

## 2. Reflectance, exceptions and use for a grating on silicon

The quantities carried over are these. The energy detuning relative to threshold is $x=\lambda_t/\lambda-1$, with $\lambda_t=d(1+s)$, period $d$ and sine of incidence $s$. At threshold, $r_*$ is the specular amplitude, $\rho$ is the amplitude of order $-1$, and $\tilde\rho$ is that amplitude for the mirrored grating. The normal wavenumbers of the opening and specular orders are $q$ and $q_0$, with $q/q_0\simeq g\sigma$ and $g=\sqrt{2/(1-s)}$. The symbol $\sigma$ is $\sqrt{x}$ above threshold and $i\sqrt{|x|}$ below. The amplitude law is

$$r_0=r_*-\frac g2\rho\tilde\rho\,\sigma+O(|x|).$$

### The two reflectance laws

Let $R_*=|r_*|^2$ and

$$C=r_*^*\rho\tilde\rho ,$$

where the superscript star means complex conjugation. Taking the squared modulus,

$$R=|r_0|^2=R_*-g\,{\rm Re}(C\sigma)+O(|x|).$$

Above threshold $\sigma$ is real. Below it, ${\rm Re}(iC)=-{\rm Im}\,C$. Hence

$$R=R_*-g\,{\rm Re}C\,\sqrt{x}+O(x)\quad(x>0),$$

$$R=R_*+g\,{\rm Im}C\,\sqrt{|x|}+O(|x|)\quad(x<0).$$

The leading slopes with respect to $x$ are

$$\frac{dR}{dx}\simeq-\frac{g\,{\rm Re}C}{2\sqrt{x}}\quad(x>0),\qquad
\frac{dR}{dx}\simeq-\frac{g\,{\rm Im}C}{2\sqrt{|x|}}\quad(x<0).$$

In the second expression the minus sign comes from $d|x|/dx=-1$. If $C\ne0$, at least one slope diverges. Both diverge unless $C$ is purely real or purely imaginary. This is the precise meaning of "generically".

The signs of the two parts of $C$ fix the shape. If both are positive, $R$ falls with increasing energy on both sides and has a vertical tangent at threshold. If both are negative, it rises. With ${\rm Re}C>0$ and ${\rm Im}C<0$ there is a sharp peak; with the signs reversed there is a sharp dip. The reflectance itself remains continuous in all four cases.

### When the root term is absent

A flat film does not excite order $-1$, so $\rho=0$ and there is no singularity. If instead $r_*=0$, the root term in the amplitude remains, but the reflectance starts at order $|x|$:

$$R\simeq\frac{g^2}{4}|\rho\tilde\rho|^2|x| .$$

This is a finite-slope kink.

The same squared term matters when $R_*$ is small but nonzero. At order $|x|$, the amplitude contributes its own quadratic term in $\sigma$. Since $\sigma^2=x$ on both sides, the interference of that term with $r_*$ is odd in $x$. The squared root term is even. The part of $R-R_*$ left after subtracting the root laws therefore has the even contribution

$$\frac{g^2}{4}|\rho\tilde\rho|^2|x| .$$

A dark specular beam thus has a narrower range in which the root law alone is accurate.

A lossless grating on a total reflector gives another exception. Suppose that the specular order is the only open channel below threshold and that order $-1$ is the only one added above. Flux conservation requires $R=1$ below, so ${\rm Im}C=0$. The normal flux of a propagating TE order is proportional to $q_n|r_n|^2$, so the efficiency of the new order is

$$\eta=\frac{q}{q_0}|r_{-1}|^2\simeq g|\rho|^2\sqrt{x}.$$

Above threshold $R+\eta=1$, which gives ${\rm Re}C=|\rho|^2$. The spectrum is flat on one side and has infinite slope on the other if $\rho\ne0$. For an absorbing or transmitting substrate this identity does not hold, and the loss of specular power cannot be used as the efficiency of the new order.

### The HfO2 grating

The example has HfO2 lines on silicon with air between them: period 360 nm, line width 180 nm and height 150 nm. The indices are rough typical values near the chosen wavelength, 2.00 for HfO2 and $3.88+0.02i$ for silicon, and are held fixed across the spectrum. The incidence has $s=0.75$, or $\theta=48.59^\circ$. Thus

$$\lambda_t=360(1+0.75)=630\ {\rm nm},\qquad E_t=1.968\ {\rm eV},$$

$$g=\sqrt{2/0.25}=2.828 .$$

The lines have a mirror plane, so $\tilde\rho=\rho$. Fourier expansion of the field with orders $-12$ to $12$ gives

$$r_*=-0.0328-0.1729i,\qquad \rho=-0.9544+0.5398i .$$

An amplitude $|\rho|$ slightly above 1 violates no energy balance, because the efficiency also contains the factor $q/q_0$, which is zero at threshold. Squaring $\rho$ gives $0.6195-1.0304i$. Multiplication by $r_*^*=-0.0328+0.1729i$ then gives

$$C=0.158+0.141i .$$

The root coefficients in $x$ are

$$-g\,{\rm Re}C=-2.828(0.1579)=-0.447\quad\text{(above)},$$

$$g\,{\rm Im}C=2.828(0.1410)=0.399\quad\text{(below)}.$$

Thus $R$ falls through threshold as energy rises, or rises as wavelength increases. Near threshold $|x|\simeq|\lambda-\lambda_t|/\lambda_t$. Division by $\sqrt{630}$ gives $-0.0178$ per square root of nm on the short-wavelength side and $+0.0159$ on the long-wavelength side.

As a test of the law, the coefficients were also extracted from reflectances computed directly at $|x|=10^{-9}$ and $4\times10^{-9}$, with the linear remainder eliminated. They are $-0.44650$ and $0.39872$, equal to the threshold formula at the printed digits. This agreement tests the derivation within one numerical model; it does not give the model five accurate digits. A separate real-space calculation with 160 points across the period and 100 steps through the lines changes the two threshold amplitudes by at most $3.0\times10^{-4}$. Enlarging the Fourier basis moves the coefficients by less than 0.001, so their third digit is uncertain by about one unit. These digits belong to the model with its stated indices. An HfO2 index of 1.9 or 2.1 instead of 2.00 changes the coefficient above threshold to $-0.84$ or $-0.08$, and the one below to $0.41$ or $0.18$. A prediction for a real film therefore needs its measured index.

The divergence was tested by comparing slopes at $|x|=10^{-10}$ and $10^{-8}$. An inverse square root predicts a ratio of 10. The direct ratios are 10.012 above threshold and 9.988 below.

### How far the leading law reaches

At 1 nm on the short-wavelength side, direct calculation gives $R=0.0175$, against 0.0132 from the leading law. Since $R_*=0.0310$, the law overestimates the change in reflectance by about 32%. At 0.1 nm the excess is about 9%, and at 0.01 nm about 3%. At 1 nm on the long-wavelength side, the direct value is 0.0513 and the law gives 0.0469, an underestimate of the change by about 22%.

The even correction explains most of this error. For the symmetric grating, $g|\rho|^2=3.40$, and its coefficient is

$$\frac{g^2|\rho|^4}{4}=\frac{(3.40)^2}{4}=2.89 .$$

At 1 nm, $|x|\simeq1/630$, so the predicted correction is $+0.0046$ on both sides. The actual differences between direct and leading values are $+0.0043$ and $+0.0045$. At 0.1 nm the prediction is $+0.00046$, against $+0.00047$ and $+0.00044$. The correction is large relative to the root term because the specular beam is weak.

The denominator found in the first half gives another limit: $|qG_{mm}|$ must be small. It is 0.12 at 1 nm here. A weakly damped mode near threshold would make $G_{mm}$ large and shorten this range.

The number 3.40 is also the root coefficient of the order $-1$ efficiency. The specular reflectance loses only 0.45 in the same units. HfO2 is lossless in this model and no other air order propagates, so power balance fixes the rest: the power entering the silicon falls with coefficient $3.40-0.45=2.95$. Most of the new order's power is thus balanced by reduced power into the silicon, not by reduced specular power.

For comparison, replace the silicon by a lossless reflector of permittivity $-10$, keeping the lines and incidence fixed. The coefficient above threshold becomes $-14.7$. Direct calculation confirms $R=1$ at $x=-0.01$ and $R+\eta=1$ at $x=0.01$, each within $10^{-9}$.

### Overlay offset

Two stacked gratings with a lateral offset generally lack mirror symmetry, so $\rho\tilde\rho$ must be used instead of $\rho^2$. If each grating is symmetric by itself, mirroring the stack reverses the offset. The relation $\tilde N=N^T$ holds at every energy where $N$ exists, and transposition leaves the specular entry of the inverse matching matrix unchanged. The specular reflectance is therefore even in the offset, including its threshold coefficients. It cannot distinguish the sign of the offset, and where it is differentiable in offset its first derivative at zero vanishes. This is shown for TE light with the plane of incidence perpendicular to the lines. Cross-polarized specular amplitudes at other azimuths are not covered by the argument.

This was tested on two 80 nm high HfO2 gratings separated by a 50 nm film of index 1.46, on the same silicon substrate. Both gratings have equal lines and spaces, and the offset is 40 nm. The specular amplitudes for the two signs agree within $10^{-9}$, while $|\rho|$ is 0.728 for one sign and 0.450 for the other. The product gives $C=0.085-0.153i$. The root coefficients are $-0.241$ above and $-0.432$ below, so this stack has a peak at threshold.

### Consequences for a fitting code

At fixed wavelength, $x=d(1+s)/\lambda-1$. Derivatives with respect to period and incidence angle therefore inherit the divergence. Line width and height, varied at fixed period, do not move the threshold; they enter through smooth changes of $r_*$, $\rho$ and $\tilde\rho$, and their derivatives remain finite under the stated conditions.

A table should have a node at $\lambda_t$ and treat the two sides separately, with $\sqrt{|x|}$ as its variable. On each side the ideal reflectance is a power series in this variable, so ordinary polynomial interpolation is suitable within the range of convergence. A table in wavelength is adequate when instrumental averaging is included before tabulation and the grid resolves the averaged spectrum.

If the measured signal is a uniform average over a wavelength width $w$, then

$$\bar R(\lambda)=\frac1w\int_{\lambda-w/2}^{\lambda+w/2}R(\lambda')d\lambda',$$

$$\frac{d\bar R}{d\lambda}=\frac{R(\lambda+w/2)-R(\lambda-w/2)}{w} .$$

The slope is finite. For $w=1$ nm centred on threshold, the leading law gives $(0.0178+0.0159)\sqrt{0.5}=0.024$ per nm. The largest value found from the full reflectance with the averaging window touching threshold is 0.025 per nm.

### Comparison with a real measurement

The period is plausible for an optical test grating but far above the tens of nanometres of dense advanced device patterns. The 150 nm HfO2 height is also far above the few nanometres of a gate dielectric. Among the effects estimated here, the sharpness of the feature is limited most by departures from a single plane wave on an infinite grating. For a rough half-angle of $0.5^\circ$, the threshold spreads over 4.2 nm, and treating this as a uniform wavelength average limits the slope to 0.014 per nm. A target of finite length $L$ blurs the sine of the angle by about $\lambda_t/L$, and hence the threshold by about the period $d$ times this. For a 50 µm target the estimated spread is $d\lambda_t/L=4.5$ nm, and a uniform wavelength average of that width gives a largest slope of 0.013 per nm. The actual angular spectrum of a finite target is not uniform, so this is an estimate. These effects are taken one at a time; the blur from angle grows by about 8 nm per degree of half-angle, so strongly focused light can hide the feature. Smaller effects leave the root in place. Air with an index excess of $2.7\times10^{-4}$ shifts the threshold by 0.17 nm. A silicon index change of 0.002, roughly that expected over 1 nm, changes $R$ at threshold by $4.6\times10^{-5}$, and an HfO2 extinction of 0.001 changes it by $1.3\times10^{-4}$. With the silicon index held at 3.88, the nearest order threshold in silicon is at 563 nm. The real index rises to about 4.0 at these shorter wavelengths, which moves this threshold to roughly 580 nm. It is still well away from 630 nm and is damped by absorption. The remaining values are in the numerical output.

## Calculated quantities

```
period, width, height: 360, 180, 150 nm
indices HfO2, Si (rough): 2.00, 3.88+0.02j
incidence: sine 0.75, angle 48.59 deg
threshold: 630.0 nm = 1.9680 eV; g = 2.8284
specular amplitude at threshold: -0.0328-0.1729j
order -1 amplitude at threshold: -0.9544+0.5398j
R at threshold: 0.03099
C = 0.15786+0.14097j, phase 41.8 deg
root coefficient above: law -0.44650, direct -0.44650
root coefficient below: law 0.39872, direct 0.39872
above, per sqrt(nm): -0.01779
below, per sqrt(nm): 0.01589
order -1 efficiency coefficient: 3.40050
slope growth, above and below: 10.012, 9.988
wavelength minus threshold (nm), R direct, R leading law:
  -1.000  0.01747  0.01319
  -0.100  0.02583  0.02536
  -0.010  0.02926  0.02921
  -0.001  0.03043  0.03043
  +0.001  0.03150  0.03149
  +0.010  0.03262  0.03258
  +0.100  0.03645  0.03601
  +1.000  0.05132  0.04686
|q G_mm| at 1 nm detuning: 0.1211
real-space check, largest amplitude difference: 3.0e-04
basis check, largest amplitude difference: 9.7e-05
offset stack (40 nm): C = 0.08517-0.15267j
  |order -1| for + and - offset: 0.7284, 0.4496
  root coefficients above, below: -0.24091, -0.43183
total reflector (permittivity -10): above -14.7075
neglected effects (instrument values are rough):
  bandwidth 1.0 nm: blur 1.00 nm, box slope 0.0248 /nm
  half-angle 0.5 deg: blur 4.16 nm, box slope 0.0137 /nm
  target 50 um: blur 4.54 nm, box slope 0.0132 /nm
  air index excess 2.7e-04: threshold shift 0.17 nm
  Si index change 0.002 (about 1 nm): R changes 4.6e-05
  HfO2 extinction 0.001: R changes 1.3e-04
  nearest (damped) order threshold in Si: 563.4 nm
```
